**Read disturb of a perpendicular macrospin bit at 30% of critical current**

The steady reversal rate is k = f exp[−Δ(1 − i)²], where Δ is the barrier in units of kT, i is the current over the critical current and f is the attempt rate at that current. For Δ = 60, i = 0.3 and f = 1 GHz, the output gives a probability of 1.705 × 10⁻¹² per 10 ns window. The program asserts that the reduced equation for m_z agrees with the vector Gilbert equation, and that a stochastic vector simulation reproduces the mean m_z of the stationary density. It also asserts agreement between a Fokker-Planck eigenvalue and the first-passage integral, and between that integral and the rate formula at three currents. The late-time slope of the time-dependent solution is asserted to match the steady rate. An isolated 10 ns pulse starting from rest gives only 6.3 × 10⁻¹⁵, with two grids asserted to agree within 8%, because the tail of the density near the barrier fills slowly after the current starts. The late-time straight line of probability against time, extended back, reaches zero between 17 and 18 ns. The remaining output sizes neglected effects on the steady-rate probability for a rough CoFeB/MgO example; the largest are operation at 85 °C and the spread of barriers between bits.

## Check in Python

```python
"""Read disturb of a perpendicular magnetic memory bit.

Result under test: a macrospin with barrier delta (in kT), carrying a current
i = I/Ic that destabilises it, reverses at the steady rate
    k = f * exp(-delta*(1-i)**2),
    f = (1/tau)*sqrt(delta/pi)*(1-i)*(1-i**2),
so a 10 ns window at delta=60, i=0.3, f=1 GHz has probability near 1.7e-12.
Symbols: u = m_z, tau = relaxation time, alpha = Gilbert damping,
b_k = anisotropy field, eta = spin-torque efficiency in the parallel state.
The program also finds the probability for an isolated pulse, which starts
from thermal equilibrium without current and therefore lags the steady rate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

rng = np.random.default_rng(7)


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def laplace_prefactor(delta, i):
    """Attempt rate in units of 1/tau."""
    return np.sqrt(delta / np.pi) * (1 - i) * (1 - i**2)


def passage_rate(delta, i, u_end=-0.5, n=40001):
    """Inverse mean first-passage time from u=1 to u_end, units 1/tau."""
    u = np.linspace(u_end, 1.0, n)
    phi = delta * (u**2 - 2 * i * u)
    weight = np.exp(phi)
    inner = cumulative_trapezoid(weight[::-1], dx=u[1] - u[0], initial=0)[::-1]
    integrand = np.empty(n)
    integrand[:-1] = inner[:-1] / weight[:-1] / (1 - u[:-1]**2)
    integrand[-1] = 0.5  # limit at the pole
    return 1 / (2 * delta * trapezoid(integrand, u))


def hopping_rates(delta, i, n):
    """Finite-volume Fokker-Planck rates between n cells, units 1/tau."""
    h = 2 / n
    u = -1 + h * (np.arange(n) + 0.5)
    face = u[:-1] + h / 2
    energy_step = np.diff(-delta * (u**2 - 2 * i * u))
    base = (1 - face**2) / (2 * delta * h**2)
    up = base * np.exp(-energy_step / 2)
    down = base * np.exp(energy_step / 2)
    return u, face, up, down


def evolve(p, up, down, duration):
    """Positive explicit steps keep relative accuracy in tiny tails."""
    leave = np.zeros(len(p))
    leave[:-1] += up
    leave[1:] += down
    steps = int(np.ceil(duration * leave.max() / 0.5))
    dt = duration / steps
    stay, up_dt, down_dt = 1 - dt * leave, dt * up, dt * down
    for _ in range(steps):
        new = stay * p
        new[1:] += up_dt * p[:-1]
        new[:-1] += down_dt * p[1:]
        p = new
    return p


def rest_state(delta, u, face):
    """Upper-well equilibrium and chance of relaxing down, zero current."""
    resistance = np.exp(-delta * face**2) / (1 - face**2)
    total = resistance.sum()
    to_down = np.append(np.cumsum(resistance[::-1])[::-1], 0) / total
    to_up = np.append(0, np.cumsum(resistance)) / total
    p = np.exp(delta * (u**2 - 1)) * to_up
    return p / p.sum(), to_down


# ---------------------------------------------------------------- inputs
delta, i_read, attempt, t_read = 60.0, 0.3, 1e9, 10e-9
temperature = 300.0
diameter, thickness, ms = 30e-9, 1.5e-9, 1.2e6
polarisation, oxide, ra = 0.6, 1e-9, 10e-12  # ra in ohm m^2
kt = const.k * temperature
gamma = const.physical_constants["electron gyromag. ratio"][0]
area = np.pi * diameter**2 / 4
volume = area * thickness
e_b = delta * kt
b_k = 2 * e_b / (ms * volume)
inv_tau = attempt / laplace_prefactor(delta, i_read)
ratio = inv_tau / (gamma * b_k)
alpha = 2 * ratio / (1 + np.sqrt(1 - 4 * ratio**2))
eta = polarisation / (1 + polarisation**2)
i_c = 4 * const.e * alpha * e_b / (const.hbar * eta)
current = i_read * i_c

# ------------------- vector Gilbert equation against the reduced drift law
z = np.array([0.0, 0.0, 1.0])
for i_test in (0.0, 0.3, 0.97, 1.03):
    torque = gamma * const.hbar * eta * i_test * i_c / (
        2 * const.e * ms * volume)
    for _ in range(5):
        m = rng.normal(size=3)
        m /= np.linalg.norm(m)
        rhs = -gamma * np.cross(m, b_k * m[2] * z)
        rhs += torque * np.cross(m, np.cross(-z, m))
        cross_m = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]],
                            [-m[1], m[0], 0]])
        m_dot = np.linalg.solve(np.eye(3) - alpha * cross_m, rhs)
        reduced = inv_tau * (1 - m[2]**2) * (m[2] - i_test)
        assert abs(m_dot[2] - reduced) < 1e-8 * gamma * b_k

# ------------------- stochastic vector dynamics against stationary density
d_mc, i_mc, a_mc, dt_mc, spins = 2.0, 0.3, 0.3, 0.05, 8000


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def velocity(m, noise):
    field = noise.copy()
    field[2] += m[2]
    rhs = -cross(m, field)
    rhs += a_mc * i_mc * m[2] * m
    rhs[2] -= a_mc * i_mc
    return (rhs + a_mc * cross(m, rhs)) / (1 + a_mc**2)


m = rng.normal(size=(3, spins))
m /= np.sqrt((m**2).sum(axis=0))
samples = []
for step in range(1800):
    noise = np.sqrt(a_mc / (d_mc * dt_mc)) * rng.normal(size=(3, spins))
    v1 = velocity(m, noise)
    v2 = velocity(m + dt_mc * v1, noise)
    m = m + dt_mc * (v1 + v2) / 2
    m /= np.sqrt((m**2).sum(axis=0))
    if step >= 800:
        samples.append(m[2].mean())
mean_mc = np.mean(samples)


def density(u):
    return np.exp(d_mc * (u**2 - 2 * i_mc * u))


mean_fp = quad(lambda u: u * density(u), -1, 1)[0] / quad(density, -1, 1)[0]
assert abs(mean_mc - mean_fp) < 0.03  # sampling and time-step error

# ------------------- eigenvalue against first-passage integral
_, _, up, down = hopping_rates(20.0, 0.3, 800)
diagonal = np.zeros(800)
diagonal[:-1] += up
diagonal[1:] += down
eigenvalues = eigh_tridiagonal(diagonal, -np.sqrt(up * down),
                               eigvals_only=True, select="i",
                               select_range=(0, 1))
passage_20 = passage_rate(20.0, 0.3)
assert abs(eigenvalues[1] / passage_20 - 1) < 0.02

# ------------------- first-passage integral against Laplace rate
passage_ratios = {}
for i_test in (0.0, 0.3, 0.5):
    estimate = laplace_prefactor(delta, i_test) * np.exp(
        -delta * (1 - i_test)**2)
    passage_ratios[i_test] = passage_rate(delta, i_test) / estimate
    assert abs(passage_ratios[i_test] - 1) < 0.08  # next order in 1/delta

# ------------------- main result
barrier = delta * (1 - i_read)**2
rate = attempt * np.exp(-barrier)
p_read = -np.expm1(-rate * t_read)
assert abs(p_read / 1.7e-12 - 1) < 0.03
idle_rate = inv_tau * laplace_prefactor(delta, 0) * np.exp(-delta)
p_linear = attempt * t_read * np.exp(-delta * (1 - i_read))

# ------------------- isolated pulse from the time-dependent equation
pulse = t_read * inv_tau
u, face, up, down = hopping_rates(delta, i_read, 2000)
p, to_down = rest_state(delta, u, face)
p_pulse = evolve(p, up, down, pulse) @ to_down
u, face, up, down = hopping_rates(delta, i_read, 1000)
p, to_down = rest_state(delta, u, face)
p = evolve(p, up, down, pulse)
p_coarse = p @ to_down
assert abs(p_coarse / p_pulse - 1) < 0.08  # grid error in a remote tail
p = evolve(p, up, down, 10 - pulse)
p_10 = p @ to_down
p = evolve(p, up, down, 3.0)
p_13 = p @ to_down
late_rate = (p_13 - p_10) / 3
assert abs(late_rate / passage_rate(delta, i_read) - 1) < 0.03
lag = (13 - p_13 / late_rate) / inv_tau
p_slice = late_rate * pulse
assert abs(p_slice / p_read - 1) < 0.06
assert p_pulse < p_read

# ------------------- size of neglected effects, as factors on p_read


def factor(new_barrier):
    return np.exp(barrier - new_barrier)


def barrier_scaled(x):
    """Barrier energy times x, same current; Ic scales with the barrier."""
    return delta * x * (1 - i_read / x)**2


t_hot = 273.15 + 85
f_hot = factor(barrier * temperature / t_hot)
spread = 0.05
f_spread = quad(lambda s: factor(barrier_scaled(1 + spread * s))
                * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), -7, 7)[0]
stray = 5e-3
f_stray = factor(delta * (1 - i_read - stray / b_k)**2)
resistance = ra / area
voltage = current * resistance
vcma = 50e-15
e_vcma = vcma * voltage / oxide * area
f_vcma = factor(barrier_scaled(1 - e_vcma / e_b))
r_thermal = 1e6
heating = current**2 * resistance * r_thermal
f_heat = factor(barrier * temperature / (temperature + heating))
p2 = polarisation**2


def net_drift(u):
    return u - i_read * (1 + p2) / (1 + p2 * u)


saddle = brentq(net_drift, 0, 0.9)
b_angle = 2 * delta * quad(net_drift, saddle, 1)[0]
f_angle = factor(b_angle)
f_zero = laplace_prefactor(delta, i_read) / laplace_prefactor(delta, 0)
exchange = 15e-12
k_eff = e_b / volume
wall_ratio = 4 * np.sqrt(exchange * k_eff) * diameter * thickness / e_b
t_cross = const.hbar * gamma * b_k / (2 * np.pi * const.k)

# ---------------------------------------------------------------- output
show("Barrier without current", delta, "kT")
show("Read current over critical current", i_read)
show("Attempt rate at read current", attempt / 1e9, "GHz")
show("Read time", t_read * 1e9, "ns")
show("Temperature", temperature, "K")
show("Barrier under read current", barrier, "kT", ".4g")
show("Boltzmann factor under read", np.exp(-barrier), "", ".4g")
show("Steady reversal rate", rate, "1/s", ".4g")
show("Steady-rate probability in 10 ns", p_read, "", ".4g")
show("Mean number of 10 ns windows per reversal", 1 / p_read)
show("Probability if barrier law were linear", p_linear)
show("Idle reversal rate, same tau", idle_rate, "1/s")
show("Idle mean lifetime", 1 / idle_rate / const.year, "years")
show("Passage-integral rate / Laplace rate, i=0", passage_ratios[0.0],
     "", ".4f")
show("Passage-integral rate / Laplace rate, i=0.3", passage_ratios[0.3],
     "", ".4f")
show("Passage-integral rate / Laplace rate, i=0.5", passage_ratios[0.5],
     "", ".4f")
show("Eigenvalue / passage rate, barrier 20 kT", eigenvalues[1] / passage_20,
     "", ".4f")
show("Mean m_z, stochastic simulation (2 kT, i=0.3)", mean_mc, "", ".3f")
show("Mean m_z, stationary density (2 kT, i=0.3)", mean_fp, "", ".3f")
show("Relaxation time tau", 1e9 / inv_tau, "ns")
show("Read time over tau", pulse)
show("Late-time probability per 10 ns slice", p_slice)
show("Isolated 10 ns pulse probability", p_pulse, "", ".2g")
show("Same on coarser grid", p_coarse, "", ".2g")
show("Isolated pulse / steady-rate value", p_pulse / p_read, "", ".2g")
show("Zero intercept of late-time line", lag * 1e9, "ns", ".2g")
show("Diameter", diameter * 1e9, "nm")
show("Free-layer thickness", thickness * 1e9, "nm")
show("Magnetisation", ms / 1e6, "MA/m")
show("Barrier energy", e_b / const.e, "eV")
show("Anisotropy field", b_k, "T")
show("Damping implied by attempt rate", alpha)
show("Spin polarisation", polarisation)
show("Torque efficiency", eta)
show("Critical current", i_c * 1e6, "uA")
show("Read current", current * 1e6, "uA")
show("Resistance-area product", ra * 1e12, "ohm um2")
show("Read voltage", voltage * 1e3, "mV")
show("Oxide thickness", oxide * 1e9, "nm")
show("Oxide field", voltage / oxide / 1e8, "MV/cm")
show("Factor on P at 85 C (energy and Ic fixed)", f_hot)
show("Relative barrier spread (std. dev.)", 100 * spread, "%")
show("Factor on mean P from barrier spread", f_spread)
show("Stray field", stray * 1e3, "mT")
show("Factor on P from adverse stray field", f_stray)
show("Voltage-anisotropy coefficient", vcma * 1e15, "fJ/(V m)")
show("Factor on P from voltage anisotropy", f_vcma)
show("Assumed thermal resistance", r_thermal / 1e6, "K/uW")
show("Joule heating", heating, "K")
show("Factor on P from Joule heating", f_heat)
show("Barrier with angle-dependent torque", b_angle, "kT")
show("Factor on P from angle-dependent torque", f_angle)
show("Factor on steady P if 1 GHz holds at zero current", f_zero)
show("Exchange stiffness", exchange * 1e12, "pJ/m")
show("Thin-wall formula (too high here) / coherent barrier", wall_ratio)
show("Tunnelling crossover temperature", t_cross, "K")
print("finished without a failed check")
```

Running it gives:

```
Barrier without current: 60 kT
Read current over critical current: 0.3
Attempt rate at read current: 1 GHz
Read time: 10 ns
Temperature: 300 K
Barrier under read current: 29.4 kT
Boltzmann factor under read: 1.705e-13
Steady reversal rate: 0.0001705 1/s
Steady-rate probability in 10 ns: 1.705e-12
Mean number of 10 ns windows per reversal: 5.86e+11
Probability if barrier law were linear: 5.75e-18
Idle reversal rate, same tau: 1.37e-17 1/s
Idle mean lifetime: 2.31e+09 years
Passage-integral rate / Laplace rate, i=0: 0.9831
Passage-integral rate / Laplace rate, i=0.3: 0.9693
Passage-integral rate / Laplace rate, i=0.5: 0.9368
Eigenvalue / passage rate, barrier 20 kT: 1.0007
Mean m_z, stochastic simulation (2 kT, i=0.3): -0.527
Mean m_z, stationary density (2 kT, i=0.3): -0.532
Relaxation time tau: 2.78 ns
Read time over tau: 3.59
Late-time probability per 10 ns slice: 1.63e-12
Isolated 10 ns pulse probability: 6.3e-15
Same on coarser grid: 6.3e-15
Isolated pulse / steady-rate value: 0.0037
Zero intercept of late-time line: 17 ns
Diameter: 30 nm
Free-layer thickness: 1.5 nm
Magnetisation: 1.2 MA/m
Barrier energy: 1.55 eV
Anisotropy field: 0.391 T
Damping implied by attempt rate: 0.00522
Spin polarisation: 0.6
Torque efficiency: 0.441
Critical current: 17.9 uA
Read current: 5.36 uA
Resistance-area product: 10 ohm um2
Read voltage: 75.9 mV
Oxide thickness: 1 nm
Oxide field: 0.759 MV/cm
Factor on P at 85 C (energy and Ic fixed): 118
Relative barrier spread (std. dev.): 5 %
Factor on mean P from barrier spread: 36.4
Stray field: 5 mT
Factor on P from adverse stray field: 2.9
Voltage-anisotropy coefficient: 50 fJ/(V m)
Factor on P from voltage anisotropy: 1.8
Assumed thermal resistance: 1 K/uW
Joule heating: 0.407 K
Factor on P from Joule heating: 1.04
Barrier with angle-dependent torque: 27 kT
Factor on P from angle-dependent torque: 11.3
Factor on steady P if 1 GHz holds at zero current: 0.637
Exchange stiffness: 15 pJ/m
Thin-wall formula (too high here) / coherent barrier: 1.36
Tunnelling crossover temperature: 0.0836 K
finished without a failed check
```
